# Stone-Wales energy of graphene: rotation cost and relaxation in the Tersoff potential: a numerical check

```python
# Result under test: the Stone-Wales energy of periodic graphene is
#   E_f = E_defect(N) - E_perfect(N) = E_rot - G   (no atomic reservoir),
# E_rot = cost of turning one bond by 90 degrees with all other atoms frozen,
# G = energy gained when the atoms then relax.
# Model: Tersoff bond-order potential for carbon. Energies in eV, lengths in angstrom.
# a = bond length, L = cell lengths, zeta = angular crowding of a bond,
# b = bond order, fc = cutoff function, mu = chemical potential of carbon.
import numpy as np
from collections import Counter
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.optimize import minimize

A, B, LAM, MUA = 1393.6, 346.74, 3.4879, 2.2119
BETA, EXPN, C, D, H = 1.5724e-7, 0.72751, 38049.0, 4.3484, -0.57058
PUBLISHED = (1.8, 2.1)      # cutoff window of the potential
BONDS_ONLY = (1.7, 1.9)     # shorter window that drops non-bonded contacts


def g_angle(x):
    return 1 + C**2 / D**2 - C**2 / (D**2 + (H - x)**2)


def bond_order(zeta):
    return (1 + (BETA * zeta)**EXPN)**(-1 / (2 * EXPN))


def half_bond(r, zeta):
    return 0.5 * (A * np.exp(-LAM * r) - bond_order(zeta) * B * np.exp(-MUA * r))


def candidates(pos, L):
    """Directed pairs closer than 4 angstrom, with integer image shifts."""
    d = pos[None] - pos[:, None]
    image = -np.rint(d[..., :2] / L)
    d[..., :2] += image * L
    r2 = (d**2).sum(-1)
    i, j = np.nonzero((r2 < 16.0) & (r2 > 1e-6))
    return i, j, image[i, j]


def scatter(index, vec, n):
    return np.stack([np.bincount(index, vec[:, c], minlength=n) for c in range(3)], 1)


def energy(pos, L, pairs, cut=PUBLISHED):
    """Energy, gradient, and derivative by logarithmic strain of the two cell lengths."""
    i, j, image = pairs
    n = len(pos)
    v = pos[j] - pos[i]
    v[:, :2] += image * L
    r = np.sqrt((v**2).sum(1))
    near = r < cut[1]
    i, j, v, r = i[near], j[near], v[near], r[near]
    m = len(r)
    u = v / r[:, None]
    phase = np.pi * np.clip((r - cut[0]) / (cut[1] - cut[0]), 0, 1)
    fc = 0.5 + 0.5 * np.cos(phase)
    dfc = -0.5 * np.pi / (cut[1] - cut[0]) * np.sin(phase)
    count = np.bincount(i, minlength=n)
    first = np.cumsum(count) - count
    rep = count[i]
    p = np.repeat(np.arange(m), rep)
    q = first[i[p]] + np.arange(rep.sum()) - np.repeat(np.cumsum(rep) - rep, rep)
    p, q = p[p != q], q[p != q]
    cos = (u[p] * u[q]).sum(1)
    ga = g_angle(cos)
    dga = -2 * C**2 * (H - cos) / (D**2 + (H - cos)**2)**2
    zeta = np.maximum(np.bincount(p, fc[q] * ga, minlength=m), 1e-30)
    b = bond_order(zeta)
    power = (BETA * zeta)**EXPN
    db = -0.5 * power / zeta * (1 + power)**(-1 / (2 * EXPN) - 1)
    rep_e, att_e = A * np.exp(-LAM * r), B * np.exp(-MUA * r)
    total = 0.5 * (fc * (rep_e - b * att_e)).sum()
    der = 0.5 * ((dfc - LAM * fc) * rep_e - b * (dfc - MUA * fc) * att_e)
    w = (-0.5 * fc * att_e * db)[p]
    bend = (w * fc[q] * dga)[:, None]
    to_q = (w * dfc[q] * ga)[:, None] * u[q] + bend * (u[p] - cos[:, None] * u[q]) / r[q][:, None]
    to_p = bend * (u[q] - cos[:, None] * u[p]) / r[p][:, None]
    G = der[:, None] * u + scatter(q, to_q, m) + scatter(p, to_p, m)
    return total, scatter(j, G, n) - scatter(i, G, n), (G * v)[:, :2].sum(0)


# perfect sheet from the closed form
zeta0 = 2 * g_angle(-0.5)
a = np.log(LAM * A / (MUA * bond_order(zeta0) * B)) / (LAM - MUA)
E_ATOM = 3 * half_bond(a, zeta0)


def sheet(nx, ny):
    """Atoms 0 and 1 form a bond along y centred at the origin."""
    s3 = np.sqrt(3)
    base = a * np.array([[0, .5, 0], [0, -.5, 0], [s3 / 2, 1, 0], [s3 / 2, 2, 0]])
    cells = [base + a * np.array([s3 * x, 3 * y, 0]) for x in range(nx) for y in range(ny)]
    return np.concatenate(cells), a * np.array([s3 * nx, 3.0 * ny])


def rotate(pos, theta):
    out = pos.copy()
    out[0] = 0.5 * a * np.array([np.sin(theta), np.cos(theta), 0])
    out[1] = -out[0]
    return out


def excess(pos, L, cut=PUBLISHED):
    return energy(pos, L, candidates(pos, L), cut)[0] - len(pos) * E_ATOM


def relax(pos, L, cut=PUBLISHED, cell=False, maxfun=1500):
    pairs, n = candidates(pos, L), len(pos)
    scale, k = 5.0, 5.0 * np.sqrt(n)

    def unpack(x):
        s = x[-2:] / k if cell else np.zeros(2)
        stretch = np.append(np.exp(s), 1.0)
        return x[:-2].reshape(n, 3) / scale * stretch, L * stretch[:2], stretch

    def objective(x):
        y, box, stretch = unpack(x)
        e, grad, strain = energy(y, box, pairs, cut)
        tail = strain / k if cell else np.zeros(2)
        return e - n * E_ATOM, np.append((grad * stretch).ravel() / scale, tail)

    res = minimize(objective, np.append(pos.ravel() * scale, [0, 0]), jac=True,
                   method="L-BFGS-B", options=dict(maxiter=maxfun, maxfun=maxfun,
                                                   maxcor=20, ftol=1e-14, gtol=4e-6))
    new, box, _ = unpack(res.x)
    e = excess(new, box, cut)
    assert abs(e - res.fun) < 1e-7      # the stored pair list stayed complete
    return new, box, e


def distances(pos, L):
    i, j, image = candidates(pos, L)
    v = pos[j] - pos[i]
    v[:, :2] += image * L
    return i, j, image, v, np.sqrt((v**2).sum(1))


def ring_census(pos, L):
    i, j, _, v, r = distances(pos, L)
    around = {}
    for x, y, vec in zip(i[r < 1.8], j[r < 1.8], v[r < 1.8]):
        around.setdefault(int(x), []).append((np.arctan2(vec[1], vec[0]), int(y)))
    around = {x: [y for _, y in sorted(lst)] for x, lst in around.items()}
    unused = {(x, y) for x in around for y in around[x]}
    sizes = Counter()
    while unused:
        edge, length = next(iter(unused)), 0
        while edge in unused:
            unused.remove(edge)
            length += 1
            ring = around[edge[1]]
            edge = (edge[1], ring[(ring.index(edge[0]) + 1) % len(ring)])
        sizes[length] += 1
    return dict(sizes)


# lattice code against the closed form of the perfect sheet
perf, box = sheet(5, 3)
e, grad, strain = energy(perf, box, candidates(perf, box))
assert abs(e / len(perf) - E_ATOM) < 1e-10
assert abs(grad).max() < 1e-8 and abs(strain).max() < 1e-6
assert ring_census(perf, box) == {6: len(perf) // 2}

# forces and cell derivative against finite differences, contacts inside the window
rng = np.random.default_rng(4)
test = rotate(perf, np.pi / 2) + 0.03 * rng.standard_normal(perf.shape)
pairs = candidates(test, box)
_, grad, strain = energy(test, box, pairs)
direction, h = rng.standard_normal(perf.shape), 1e-5
fd = (energy(test + h * direction, box, pairs)[0]
      - energy(test - h * direction, box, pairs)[0]) / (2 * h)
assert abs(fd - (grad * direction).sum()) < 1e-4 * max(1, abs(fd))
for c in range(2):
    up, down = np.ones(3), np.ones(3)
    up[c], down[c] = np.exp(h), np.exp(-h)
    fd = (energy(test * up, box * up[:2], pairs)[0]
          - energy(test * down, box * down[:2], pairs)[0]) / (2 * h)
    assert abs(fd - strain[c]) < 1e-4 * max(1, abs(fd))

# unrelaxed rotation: closed form over the 18 changed half-bonds
rot = rotate(perf, np.pi / 2)
s3 = np.sqrt(3)
sig = np.sqrt(2 - s3 / 2)
spoke, contact = a * sig, a * np.sqrt(3.5 - s3)
c_pp, c_qq = -(s3 - 1) / (2 * sig), -(s3 / 2) / sig**2
c_far, c_near = -1 / sig, (s3 - 1) / (4 * sig)
g0, g1, g2, g3, g4 = map(g_angle, (-0.5, c_pp, c_qq, c_far, c_near))
e0 = half_bond(a, zeta0)
part_centre = 2 * (half_bond(a, 2 * g1) - e0)
part_spokes = 4 * (half_bond(spoke, g1 + g2) + half_bond(spoke, g3 + g4) - 2 * e0)
part_outer = 4 * (half_bond(a, g0 + g3) + half_bond(a, g0 + g4) - 2 * e0)
rot_bonds = part_centre + part_spokes + part_outer
assert abs(rot_bonds - excess(rot, box, BONDS_ONLY)) < 1e-8
E_rot = excess(rot, box)
r_rot = distances(rot, box)[4]
n_contacts = int(((r_rot > 1.8) & (r_rot < 2.1)).sum()) // 2
assert n_contacts == 4 and np.allclose(r_rot[(r_rot > 1.8) & (r_rot < 2.1)], contact)

# fixed-N mechanical work along the rotation
theta = np.linspace(0, np.pi / 2, 601)
pairs, torque, profile = candidates(perf, box), [], []
for t in theta:
    e, grad, _ = energy(rotate(perf, t), box, pairs)
    tangent = 0.5 * a * np.array([np.cos(t), -np.sin(t), 0])
    torque.append((grad[0] - grad[1]) @ tangent)
    profile.append(e - len(perf) * E_ATOM)
work_rot = simpson(torque, x=theta)
assert abs(work_rot - E_rot) < 5e-3     # kinks of the cutoff slope limit the quadrature

# vacancy for contrast: its energy needs a reservoir
vac = np.delete(perf, 0, axis=0)
e_vac = energy(vac, box, candidates(vac, box))[0]


def formation(e_def, n_def, mu):
    return e_def - len(perf) * E_ATOM - (n_def - len(perf)) * mu


# planar relaxation, fixed and relaxed cell
planar = {}
for size in [(5, 3), (7, 4), (9, 5), (12, 7), (17, 10)]:
    p0, L0 = sheet(*size)
    start = rotate(p0, np.pi / 2)
    assert abs(excess(start, L0) - E_rot) < 1e-7
    flat, _, _ = relax(start, L0, BONDS_ONLY)
    flat, _, e_fix = relax(flat, L0)
    _, L1, e_cell = relax(flat, L0, cell=True)
    r = distances(flat, L0)[4]
    n = len(p0)
    assert len(flat) == n and (r < 1.8).sum() == 3 * n
    assert not ((r > 1.7) & (r < 2.1)).any()
    assert abs(excess(flat, L0, BONDS_ONLY) - e_fix) < 1e-8
    assert ring_census(flat, L0) == {5: 2, 7: 2, 6: n // 2 - 4}
    planar[n] = (flat, L0, e_fix, e_cell, L1)
sizes = sorted(planar)
n1, n2 = sizes[-2:]
limit_fix, limit_cell = [(n2 * planar[n2][c] - n1 * planar[n1][c]) / (n2 - n1) for c in (2, 3)]
assert abs(limit_fix - limit_cell) < 0.05
assert abs(planar[n2][2] - planar[n1][2]) < abs(planar[sizes[1]][2] - planar[sizes[0]][2])
flat, L0, e_fix, e_cell, L1 = planar[n2]
strain = energy(flat, L0, candidates(flat, L0))[2]
log_strain = np.log(L1 / L0)
strain_work = -0.5 * strain @ log_strain
assert abs(strain_work - (e_fix - e_cell)) < 0.1 * (e_fix - e_cell)

# relaxation gain as work done by the forces, 112-atom cell
flat, L0, e_flat112 = planar[112][:3]
start = rotate(sheet(7, 4)[0], np.pi / 2)
move, pairs = flat - start, candidates(start, L0)
t = np.linspace(0, 1, 601)
power = [-(energy(start + x * move, L0, pairs)[1] * move).sum() for x in t]
work_relax = simpson(power, x=t)
assert abs(work_relax - (E_rot - e_flat112)) < 5e-3
e_direct = relax(start, L0)[2]

# out-of-plane relaxation from three shapes
buckled = {}
for n in (112, 180, 336):
    flat, L0, e_flat = planar[n][:3]
    xy = flat[:, :2] - L0 * np.rint(flat[:, :2] / L0)
    bump = np.exp(-(xy**2).sum(1) / 18)
    found = []
    for shape in (0.8 * bump, 0.5 * xy[:, 0] * bump, 0.5 * xy[:, 1] * bump):
        trial = flat.copy()
        trial[:, 2] = shape + 0.02 * rng.standard_normal(n)
        found.append(relax(trial, L0))
    best = min(found + [(flat, L0, e_flat)], key=lambda item: item[2])
    best = relax(best[0], L0)
    force = abs(energy(best[0], L0, candidates(best[0], L0))[1]).max()
    r = distances(best[0], L0)[4]
    assert force < 2e-3 and (r < 1.8).sum() == 3 * n
    assert not ((r > 1.7) & (r < 2.1)).any() and best[2] < e_flat + 1e-6
    buckled[n] = (best[0], L0, best[2], np.ptp(best[0][:, 2]))

# harmonic vibrations in the 112-atom cell
T = 1300.0
kT = sc.k * T / sc.e


def vibrations(pos, L):
    pairs, n, step = candidates(pos, L), len(pos), 1e-3
    hess = np.empty((3 * n, 3 * n))
    for c in range(3 * n):
        d = np.zeros(3 * n)
        d[c] = step
        d = d.reshape(n, 3)
        hess[c] = ((energy(pos + d, L, pairs)[1] - energy(pos - d, L, pairs)[1])
                   / (2 * step)).ravel()
    k = np.linalg.eigvalsh(0.5 * (hess + hess.T))
    k = k[np.argsort(abs(k))][3:]       # three uniform translations removed
    assert k.min() > 0                  # a true minimum
    quantum = sc.hbar * np.sqrt(k * sc.e / 1e-20 / (12.011 * sc.atomic_mass)) / sc.e
    zero = 0.5 * quantum.sum()
    return zero, zero + kT * np.log(-np.expm1(-quantum / kT)).sum()


vib_def = vibrations(*buckled[112][:2])
vib_perf = vibrations(*sheet(7, 4))
d_zero, d_free = vib_def[0] - vib_perf[0], vib_def[1] - vib_perf[1]

# pi-electron topology energy with uniform hopping
HOP = 2.7


def pi_energy(pos, L, mesh):
    i, j, image, _, r = distances(pos, L)
    i, j, image = i[r < 1.8], j[r < 1.8], image[r < 1.8]
    levels = []
    for x in range(mesh):
        for y in range(mesh):
            k = 2 * np.pi * (np.array([x, y]) + 0.5) / mesh
            ham = np.zeros((len(pos), len(pos)), complex)
            ham[i, j] = -HOP * np.exp(1j * image @ k)
            levels.append(np.linalg.eigvalsh(ham))
    levels = np.sort(np.concatenate(levels))
    return 2 * levels[:len(levels) // 2].sum() / mesh**2


p112, L112 = sheet(7, 4)
k = 2 * np.pi * (np.arange(400) + 0.5) / 400
two_band = -HOP * abs(1 + np.exp(1j * k)[:, None] + np.exp(1j * k)[None]).mean()
assert abs(pi_energy(p112, L112, 4) / 112 - two_band) < 0.01 * HOP
pi_cost = [pi_energy(planar[112][0], L112, m) - pi_energy(p112, L112, m) for m in (4, 6)]

E_f, E_plane = buckled[336][2], planar[336][2]
flat, L0 = planar[336][:2]
r = distances(flat, L0)[4]
hartree = sc.physical_constants["Hartree energy in eV"][0]
deg = np.degrees(np.arccos([c_pp, c_qq, c_far, c_near]))
print(f"perfect bond length a: {a:.4f} angstrom")
print(f"perfect energy per atom: {E_ATOM:.4f} eV")
print(f"bond order in perfect sheet: {bond_order(zeta0):.4f}")
print(f"rotated: spoke length {spoke:.4f}, contact length {contact:.4f} angstrom")
print(f"rotated: number of contacts in cutoff window {n_contacts}")
print("rotated angles centre-spoke, spoke-spoke, outer wide, outer narrow:",
      " ".join(f"{x:.1f}" for x in deg), "degrees")
print(f"half-bond sums: centre {part_centre:.4f}, spokes {part_spokes:.4f}, outer {part_outer:.4f} eV")
print(f"rotation cost, bonds only: {rot_bonds:.4f} eV")
print(f"rotation cost added by contacts: {E_rot - rot_bonds:.4f} eV")
print(f"rotation cost E_rot, published cutoff: {E_rot:.4f} eV")
print(f"rotation work by quadrature: {work_rot:.4f} eV")
print(f"highest energy on rigid rotation path: {max(profile):.3f} eV at {np.degrees(theta[np.argmax(profile)]):.1f} degrees")
for label, mu in (("graphene", E_ATOM), ("free-atom", 0.0)):
    sw = formation(E_rot + len(perf) * E_ATOM, len(rot), mu)
    print(f"{label} reservoir: rotated bond {sw:.4f}, unrelaxed vacancy {formation(e_vac, len(vac), mu):.4f} eV")
for n in sizes:
    print(f"planar N={n}: fixed cell {planar[n][2]:.4f}, relaxed cell {planar[n][3]:.4f} eV")
print(f"planar 1/N limits: fixed {limit_fix:.4f}, relaxed cell {limit_cell:.4f} eV")
print(f"N={n2} cell gain {e_fix - e_cell:.5f}, harmonic strain work {strain_work:.5f} eV")
print(f"N={n2} cell strains x, y: {100*log_strain[0]:.4f}, {100*log_strain[1]:.4f} percent")
print(f"N=112 relaxation gain {E_rot - e_flat112:.4f}, work of forces {work_relax:.4f} eV")
print(f"N=112 direct relaxation with published cutoff: {e_direct:.4f} eV")
for n in buckled:
    print(f"out-of-plane search N={n}: energy {buckled[n][2]:.4f} eV, height range {buckled[n][3]:.3f} angstrom")
print(f"N=336 planar: rotated bond {np.linalg.norm(flat[0]-flat[1]):.4f} angstrom")
print(f"N=336 planar: shortest bond {r.min():.4f}, longest bond {r[r < 1.8].max():.4f} angstrom")
print(f"N=336 planar: closest non-bonded pair {r[r > 1.8].min():.4f} angstrom")
print(f"N=336 in-plane gain {E_rot - E_plane:.4f}, out-of-plane gain {E_plane - E_f:.4f} eV")
print(f"N=336 total gain G: {E_rot - E_f:.4f} eV")
print(f"N=336 formation energy E_f: {E_f:.4f} eV = {E_f / hartree:.5f} hartree")
print(f"shift of E_f from N=180 to N=336: {E_f - buckled[180][2]:.4f} eV")
print(f"shift of planar energy from N={n1} to N={n2}: {planar[n2][2] - planar[n1][2]:.4f} eV")
print(f"zero-point change, N=112: {d_zero:.4f} eV")
print(f"vibrational free-energy change at {T:.0f} K, N=112: {d_free:.4f} eV")
print(f"thermal energy kT at {T:.0f} K: {kT:.4f} eV")
print(f"Boltzmann factor exp(-E_f/kT) at {T:.0f} K: {np.exp(-E_f / kT):.2e}")
print(f"pi topology scale, hopping {HOP} eV: {pi_cost[1]:.3f} eV, mesh shift {pi_cost[1]-pi_cost[0]:.4f} eV")
print("verified")
```

Printed output:

```
perfect bond length a: 1.4605 angstrom
perfect energy per atom: -7.3955 eV
bond order in perfect sheet: 0.9831
rotated: spoke length 1.5553, contact length 1.9420 angstrom
rotated: number of contacts in cutoff window 4
rotated angles centre-spoke, spoke-spoke, outer wide, outer narrow: 110.1 139.8 159.9 80.1 degrees
half-bond sums: centre 0.9289, spokes 7.2240, outer 8.1871 eV
rotation cost, bonds only: 16.3400 eV
rotation cost added by contacts: 17.9999 eV
rotation cost E_rot, published cutoff: 34.3399 eV
rotation work by quadrature: 34.3404 eV
highest energy on rigid rotation path: 34.340 eV at 90.0 degrees
graphene reservoir: rotated bond 34.3399, unrelaxed vacancy 7.1229 eV
free-atom reservoir: rotated bond 34.3399, unrelaxed vacancy 14.5185 eV
planar N=60: fixed cell 11.8027, relaxed cell 10.7806 eV
planar N=112: fixed cell 11.3411, relaxed cell 10.7686 eV
planar N=180: fixed cell 11.1301, relaxed cell 10.7658 eV
planar N=336: fixed cell 10.9708, relaxed cell 10.7720 eV
planar N=680: fixed cell 10.8701, relaxed cell 10.7708 eV
planar 1/N limits: fixed 10.7718, relaxed cell 10.7695 eV
N=680 cell gain 0.09937, harmonic strain work 0.09944 eV
N=680 cell strains x, y: 0.1833, -0.0612 percent
N=112 relaxation gain 22.9988, work of forces 22.9989 eV
N=112 direct relaxation with published cutoff: 11.3411 eV
out-of-plane search N=112: energy 9.2481 eV, height range 2.329 angstrom
out-of-plane search N=180: energy 9.0926 eV, height range 2.454 angstrom
out-of-plane search N=336: energy 8.9447 eV, height range 2.555 angstrom
N=336 planar: rotated bond 1.3470 angstrom
N=336 planar: shortest bond 1.3470, longest bond 1.5201 angstrom
N=336 planar: closest non-bonded pair 2.2186 angstrom
N=336 in-plane gain 23.3691, out-of-plane gain 2.0261 eV
N=336 total gain G: 25.3952 eV
N=336 formation energy E_f: 8.9447 eV = 0.32871 hartree
shift of E_f from N=180 to N=336: -0.1478 eV
shift of planar energy from N=336 to N=680: -0.1007 eV
zero-point change, N=112: -0.7703 eV
vibrational free-energy change at 1300 K, N=112: -0.6229 eV
thermal energy kT at 1300 K: 0.1120 eV
Boltzmann factor exp(-E_f/kT) at 1300 K: 2.11e-35
pi topology scale, hopping 2.7 eV: 1.209 eV, mesh shift 0.0046 eV
verified
```
